Dear colleague,

The third-order intercept of your subthreshold silicon nMOS transistor, referred to the gate, is $\sqrt{8}\,n\phi_t$, where $n$ is the slope factor and $\phi_t=k_BT/q$ is the thermal voltage. For $n=$ 1.3 and $T=$ 300 K this gives a peak amplitude of 95.1 mV per tone. I derive this value and the general distortion formulas twice, first by trigonometry and then by a generating function.

\section*{Conventions and result}

Let $V$ be the gate bias and $v(t)$ the gate signal. Source, drain and body stay at fixed potentials, and the drain current follows the gate without delay, $I(t)=f(V+v(t))$. The signal current is $i=f(V+v)-f(V)$. Primes denote derivatives with respect to $V$, and $g_m=f'$. Through third order,
\begin{equation}
i=a_1v+a_2v^2+a_3v^3,\qquad a_1=g_m,\quad a_2=\frac{g_m'}{2},\quad a_3=\frac{g_m''}{6}.
\label{series}
\end{equation}
I take $a_1$ and $a_3$ to be nonzero.

A single-tone signal is $v=A\cos\alpha$ with $\alpha=\omega_1t$. A two-tone signal is $v=A\cos\alpha+A\cos\beta$ with $\beta=\omega_2t$, so $A$ is the peak amplitude of each tone. The ratio $\omega_1/\omega_2$ is irrational, which keeps different mixing products at different frequencies.

The harmonic distortion $\mathrm{HD}_k$ is the amplitude at $k\omega_1$ divided by $|a_1|A$, for one tone. The intermodulation $\mathrm{IM}_3$ is the amplitude at $2\omega_1-\omega_2$ divided by $|a_1|A$, for two tones. Both are taken to leading power in $A$. The intercept $A_{\mathrm{IP3}}$ is the amplitude at which this leading $\mathrm{IM}_3$ equals 1. The compression amplitude $A_{1\mathrm{dB}}$ is the single-tone amplitude at which the fundamental gain of the cubic has fallen by 1 dB. Decibels mean $20\log_{10}$ of an amplitude ratio.

The result to be derived is
\begin{equation}
\mathrm{HD}_2=\left|\frac{a_2}{a_1}\right|\frac{A}{2},\qquad
\mathrm{HD}_3=\left|\frac{a_3}{a_1}\right|\frac{A^2}{4},\qquad
\mathrm{IM}_3=3\,\mathrm{HD}_3,
\label{hd}
\end{equation}
\begin{equation}
A_{\mathrm{IP3}}^2=\frac43\left|\frac{a_1}{a_3}\right|=8\left|\frac{g_m}{g_m''}\right|,
\label{ip}
\end{equation}
and, when $a_1a_3<0$,
\begin{equation}
A_{1\mathrm{dB}}^2=\left(1-10^{-1/20}\right)A_{\mathrm{IP3}}^2 .
\label{comp}
\end{equation}
The compression amplitude thus lies 9.64 dB below the intercept.

\section*{First derivation: trigonometry}

For one tone, use $\cos^2\alpha=(1+\cos2\alpha)/2$ and $\cos^3\alpha=(3\cos\alpha+\cos3\alpha)/4$. Equation \eqref{series} becomes
\begin{equation}
i=\frac{a_2A^2}{2}+\left(a_1A+\frac{3a_3A^3}{4}\right)\cos\alpha
+\frac{a_2A^2}{2}\cos2\alpha+\frac{a_3A^3}{4}\cos3\alpha .
\label{onetone}
\end{equation}
Dividing the last two amplitudes by $|a_1|A$ gives $\mathrm{HD}_2$ and $\mathrm{HD}_3$ of equation \eqref{hd}.

For two tones, the linear term contains $\alpha$ and $\beta$ alone. The quadratic term yields a constant and the phases $2\alpha$, $2\beta$ and $\alpha\pm\beta$. Neither reaches $2\alpha-\beta$. In the cube,
\begin{equation}
(\cos\alpha+\cos\beta)^3=\cos^3\alpha+3\cos^2\alpha\cos\beta+3\cos\alpha\cos^2\beta+\cos^3\beta ,
\end{equation}
the second term is the one that does, because
\begin{equation}
3\cos^2\alpha\cos\beta=\frac32\cos\beta+\frac34\cos(2\alpha+\beta)+\frac34\cos(2\alpha-\beta).
\end{equation}
The product at $2\omega_1-\omega_2$ therefore has amplitude $3|a_3|A^3/4$, and
\begin{equation}
\mathrm{IM}_3=\frac{3|a_3|A^2}{4|a_1|}=3\,\mathrm{HD}_3=\frac{A^2}{A_{\mathrm{IP3}}^2}.
\label{im}
\end{equation}
Setting this to 1 gives $A_{\mathrm{IP3}}^2=(4/3)|a_1/a_3|$. Since $a_1/a_3=6g_m/g_m''$, the prefactor with derivatives is 8.

The fundamental in equation \eqref{onetone} has the gain $a_1\left[1+3a_3A^2/(4a_1)\right]$. For $a_1a_3<0$ the bracket is $1-A^2/A_{\mathrm{IP3}}^2$. Setting it to $10^{-1/20}$ yields equation \eqref{comp}. For $a_1a_3>0$ the bracket exceeds 1, and the cubic expands the gain.

\textbf{Weak inversion.} Let $f=I_s\exp[V/(n\phi_t)]$ with constant $I_s$ and $n$. Each derivative multiplies $f$ by $1/(n\phi_t)$, so $g_m/g_m''=(n\phi_t)^2$ and
\begin{equation}
A_{\mathrm{IP3}}=\sqrt8\,n\phi_t .
\label{weak}
\end{equation}
The bias current has cancelled. Here $a_3>0$, so the gain expands and equation \eqref{comp} does not apply.

\textbf{Strong inversion with mobility degradation.} Now $V$ is the gate overdrive above threshold, and $f=KV^2/(1+\theta V)$ with positive constants $K$ and $\theta$. Division gives
\begin{equation}
f=K\left[\frac{V}{\theta}-\frac1{\theta^2}+\frac{1}{\theta^2(1+\theta V)}\right].
\label{split}
\end{equation}
Differentiating once and three times,
\begin{equation}
g_m=\frac{KV(2+\theta V)}{(1+\theta V)^2},\qquad
g_m''=-\frac{6K\theta}{(1+\theta V)^4}.
\end{equation}
Equation \eqref{ip} then becomes
\begin{equation}
A_{\mathrm{IP3}}^2=\frac43\,\frac{V(2+\theta V)(1+\theta V)^2}{\theta}.
\label{strong}
\end{equation}

\section*{Second derivation: an exponential as generating function}

This route starts from the response of an exponential and obtains the powers of $v$ from it. Write $\mathrm{j}$ for the imaginary unit and $u=e^{\mathrm{j}\alpha}$. Then $\cos\alpha=(u+1/u)/2$, and multiplying two exponential series gives
\begin{equation}
e^{z\cos\alpha}=e^{zu/2}\,e^{z/(2u)}=\sum_{m=-\infty}^{\infty}I_m(z)\,e^{\mathrm{j}m\alpha},
\qquad I_m(z)=\sum_{q=0}^{\infty}\frac{(z/2)^{m+2q}}{q!\,(m+q)!}
\label{bessel}
\end{equation}
for $m\ge0$, with $I_{-m}=I_m$. These are the modified Bessel functions.

Let $C_m[F]$ be the cosine amplitude of $F(v(t))$ at phase $m\alpha$ for one tone, with $m\ge1$. Let $C_{m,l}[F]$ be the amplitude at phase $m\alpha+l\beta$ for two tones, with $m$ and $l$ not both zero. Both are linear in $F$. Pairing each term of equation \eqref{bessel} with its complex conjugate gives
\begin{equation}
C_m[e^{sv}]=2I_m(sA),\qquad C_{m,l}[e^{sv}]=2I_m(sA)\,I_l(sA).
\label{gen}
\end{equation}
Because $v^k$ is the $k$th derivative of $e^{sv}$ with respect to $s$ at $s=0$, $C[v^k]$ equals $k!$ times the coefficient of $s^k$ in equation \eqref{gen}. The expansions needed are
\begin{equation}
\begin{aligned}
2I_1(sA)&=sA+\frac{s^3A^3}{8}+\dots, & 2I_2(sA)&=\frac{s^2A^2}{4}+\dots,\\
2I_3(sA)&=\frac{s^3A^3}{24}+\dots, & 2I_2(sA)I_1(sA)&=\frac{s^3A^3}{8}+\dots
\end{aligned}
\label{expand}
\end{equation}
The omitted terms are of fourth or higher order in $s$, so they do not act on a cubic. Multiplication by $2!$ or $3!$ gives
\begin{equation}
C_2[v^2]=\frac{A^2}{2},\qquad C_3[v^3]=\frac{A^3}{4},\qquad C_{2,-1}[v^3]=\frac{3A^3}{4}.
\end{equation}
With the coefficients $a_k$ and division by $|a_1|A$, these are the three relations of equation \eqref{hd}.

The factor 8 appears directly when the series is written with derivatives. Since $a_k=f^{(k)}(V)/k!$, the factorials cancel, and the product at $2\omega_1-\omega_2$ is $g_m''A^3/8$. It equals the linear term $g_mA$ in magnitude when $A^2=8|g_m/g_m''|$. In the same way, the single-tone fundamental of the cubic is $g_mA+g_m''A^3/8$. For $g_mg_m''<0$ its relative gain is $1-A^2/A_{\mathrm{IP3}}^2$, which again gives equation \eqref{comp}.

\textbf{Weak inversion.} The exponential transistor is equation \eqref{gen} with $s=1/(n\phi_t)$, so no Taylor series of $f$ is needed. With $x=A/(n\phi_t)$, the ratio of the product at $2\omega_1-\omega_2$ to the actual fundamental is
\begin{equation}
\frac{2I_2(x)I_1(x)}{2I_1(x)I_0(x)}=\frac{I_2(x)}{I_0(x)}=\frac{x^2}{8}+\dots
\label{exact}
\end{equation}
The leading term reaches 1 at $x=\sqrt8$, which is equation \eqref{weak}.

\textbf{Strong inversion.} The last term of equation \eqref{split} is a superposition of exponentials,
\begin{equation}
\frac1{1+\theta(V+v)}=\int_0^\infty e^{-w(1+\theta V)}\,e^{-w\theta v}\,dw ,
\end{equation}
which converges at every instant if $2\theta A<1+\theta V$. Apply equation \eqref{gen} with $s=-w\theta$ under the integral. The series of each Bessel product has terms of one sign, so it may be integrated term by term. The leading amplitude at $2\omega_1-\omega_2$ is
\begin{equation}
-\frac{K}{\theta^2}\,\frac{\theta^3A^3}{8}\int_0^\infty w^3e^{-w(1+\theta V)}dw
=-\frac{3K\theta A^3}{4(1+\theta V)^4}.
\end{equation}
The leading fundamental also receives the linear term of equation \eqref{split},
\begin{equation}
\frac{KA}{\theta}-\frac{KA}{\theta}\int_0^\infty w\,e^{-w(1+\theta V)}dw
=KA\,\frac{V(2+\theta V)}{(1+\theta V)^2}.
\end{equation}
Equating the magnitudes gives equation \eqref{strong}.

\section*{Numbers for your bench}

At 300 K the thermal voltage is 25.9 mV, and $n\phi_t$ is 33.6 mV. The subthreshold swing of the exponential law is $S=n\phi_t\ln10$, here 77.4 mV per decade. Hence $A_{\mathrm{IP3}}=\sqrt8\,S/\ln10$, and a measured swing predicts the intercept without a separate value of $n$.

For a peak amplitude of 5 mV per tone, the leading formulas are $\mathrm{HD}_2=x/4$, $\mathrm{HD}_3=x^2/24$ and $\mathrm{IM}_3=x^2/8$. The table sets them beside the full exponential law, whose ratios refer to the actual fundamental. All entries are in per cent.

\begin{center}
\begin{tabular}{lcc}
Quantity & Leading order & Full exponential law\\
\hline
$\mathrm{HD}_2$ & 3.719 & 3.716\\
$\mathrm{HD}_3$ & 0.09223 & 0.09210\\
$\mathrm{IM}_3$ & 0.2767 & 0.2757
\end{tabular}
\end{center}

By equation \eqref{im}, one reading of $\mathrm{IM}_3$ gives the estimate $A/\sqrt{\mathrm{IM}_3}$ of the intercept. For the exponential law this estimate is too high at any finite amplitude. To see this, compare $I_2(x)$ with $x^2I_0(x)/8$ term by term: the coefficients of $(x/2)^{2q+2}$ are $1/[q!(q+2)!]$ and $1/[2(q!)^2]$, and $(q+2)!\ge2\,q!$, with strict inequality for $q\ge1$. The estimate is 95.23 mV from tones of 5 mV and 101.1 mV from tones of 30 mV, while the intercept is 95.06 mV.

The two actual output lines never cross in the exponential law. Averaging over the phase,
\begin{equation}
I_0(x)-I_2(x)=\frac1{2\pi}\int_0^{2\pi}2\sin^2\alpha\;e^{x\cos\alpha}\,d\alpha>0 ,
\end{equation}
so the ratio in equation \eqref{exact} stays below 1. The intercept must be extrapolated from small amplitudes.

The single-tone gain of the exponential law, relative to its small-signal value, is $2I_1(x)/x$. It has risen by 1 dB at 32.6 mV. The cubic places this point at 33.2 mV, which is higher because it omits the further positive terms of $I_1$.

For comparison, take a model transistor in strong inversion with an assumed overdrive of 0.4 V and an assumed $\theta$ of 0.5 V$^{-1}$. Equation \eqref{strong} gives an intercept of 1.84 V, which exceeds the overdrive. The compression amplitude has a similar problem for every positive $V$ and $\theta$. With $y=\theta V$,
\begin{equation}
\frac{A_{\mathrm{IP3}}^2}{V^2}=\frac43\left(\frac2y+5+4y+y^2\right).
\end{equation}
The derivative of the bracket is $2(y+1)(y^2+y-1)/y^2$, so its minimum lies at $y=(\sqrt5-1)/2$. Equation \eqref{comp} then gives $A_{1\mathrm{dB}}\ge$ 1.27 $V$. Such a signal drives the overdrive negative during part of each cycle, outside the strong-inversion law. For this law, equation \eqref{comp} describes the cubic fitted at the bias point and does not predict the compression of the transistor.

\section*{What each route assumes}

\textbf{Both routes} assume a current that follows the gate instantaneously, fixed potentials at the other terminals, and an amplitude $A$ defined at the gate itself. The gate bias stays fixed while the signal changes the mean current. The weak-inversion result further assumes that $n$, $\phi_t$ and $I_s$ stay constant over the whole swing.

\textbf{The trigonometric route} assumes that $f$ has continuous derivatives through third order near the bias point. The Taylor remainder then vanishes faster than $A^3$, which suffices for the leading distortion and the intercept. The compression formula needs more: the cubic itself must represent $f$ out to $A_{1\mathrm{dB}}$.

\textbf{The generating-function route} assumes that the current is a polynomial in $v$, an exponential, or a convergent superposition of exponentials. For the two transistor laws it needs no Taylor series of $f$, and for the exponential it gives the distortion at finite amplitude. In the strong-inversion case it requires $2\theta A<1+\theta V$. Its compression formula rests on the same cubic as in the first route.

Both routes also need $a_3\neq0$. The two laws give $g_m''$ opposite signs. If your transistor follows the exponential at low gate bias and the mobility-degraded law at high gate bias, with $g_m''$ continuous in between, then $g_m''$ vanishes at some intermediate bias. There the cubic product disappears, equation \eqref{ip} gives no finite intercept, and any remaining product at $2\omega_1-\omega_2$ comes from terms beyond the cubic.